# Screw dislocations in solid-on-solid growth: integer offsets and movable cuts: a numerical check

```python
"""
Screw dislocations in a solid-on-solid (SOS) lattice by integer offsets.

Result under test: with surface energy
    E = (phi/2) * sum over bonds |h_j - h_i + s_ij|
the change h -> h + n, s_ij -> s_ij - (n_j - n_i) leaves E the same,
and moving a cut with fixed ends is such a change if, on a periodic lattice,
the new cut does not wind round the cell relative to the old one.

h[x, y]     integer column heights
s[0, x, y]  offset on the bond (x, y) -> (x+1, y)
s[1, x, y]  offset on the bond (x, y) -> (x, y+1)
w           1 for a bond that exists, 0 for one removed at a free boundary
n[x, y]     compensating integer height shift
phi         bond energy; dmu: chemical potential gain per deposited cell
A plaquette (x, y) has the site (x, y) at its lower left corner.
"""
import numpy as np
from scipy.optimize import linprog
from scipy.constants import k as k_B, e as q_e

rng = np.random.default_rng(7)
MOVES = {"R": (1, 0), "L": (-1, 0), "U": (0, 1), "D": (0, -1)}


def diff(h):
    return np.stack([np.roll(h, -1, 0) - h, np.roll(h, -1, 1) - h])


def broken(h, s, w):
    """Sum of |height difference + offset|: the number of unpaired bonds."""
    return int((w * np.abs(diff(h) + s)).sum())


def plaquette_sum(s):
    return s[0] + np.roll(s[1], -1, 0) - np.roll(s[0], -1, 1) - s[1]


def bond_weights(L, periodic):
    w = np.ones((2, L, L), int)
    if not periodic:
        w[0, -1, :] = 0
        w[1, :, -1] = 0
    return w


def make_cut(L, start, moves, b):
    """Offsets from a path on plaquettes: +b at its start, -b at its end."""
    s = np.zeros((2, L, L), int)
    x, y = start
    for m in moves:
        if m == "R":
            s[1, (x + 1) % L, y] += b
        elif m == "L":
            s[1, x, y] -= b
        elif m == "U":
            s[0, x, (y + 1) % L] -= b
        else:
            s[0, x, y] += b
        x, y = (x + MOVES[m][0]) % L, (y + MOVES[m][1]) % L
    return s


def wandering_path(dx, dy, steps):
    """Random path with the net unwrapped displacement (dx, dy)."""
    path = [str(m) for m in rng.choice(list("RLUD"), steps)]
    rx = dx - sum(MOVES[m][0] for m in path)
    ry = dy - sum(MOVES[m][1] for m in path)
    path += ["R" if rx > 0 else "L"] * abs(rx)
    path += ["U" if ry > 0 else "D"] * abs(ry)
    return path


def find_shift(s_old, s_new, w):
    """Sum s_old - s_new along paths; None if no height shift can compensate."""
    D = s_old - s_new
    n = np.zeros(D.shape[1:], int)
    n[1:, 0] = np.cumsum(D[0, :-1, 0])
    n[:, 1:] = n[:, :1] + np.cumsum(D[1, :, :-1], axis=1)
    return n if np.all(w * (diff(n) - D) == 0) else None


def minimum_broken(s, w):
    """Least broken-bond count over all heights, by linear programming."""
    L = s.shape[1]
    ids = np.arange(L * L).reshape(L, L)
    rows, offsets = [], []
    for a in (0, 1):
        right = np.roll(ids, -1, a)
        for x, y in np.argwhere(w[a]):
            r = np.zeros(L * L)
            r[right[x, y]] += 1
            r[ids[x, y]] -= 1
            rows.append(r)
            offsets.append(s[a, x, y])
    A, c = np.array(rows), np.array(offsets, float)
    one = np.eye(len(c))
    res = linprog(np.r_[np.zeros(L * L), np.ones(len(c))],
                  A_ub=np.block([[A, -one], [-A, -one]]), b_ub=np.r_[-c, c],
                  bounds=[(None, None)] * (L * L) + [(0, None)] * len(c),
                  method="highs")
    assert res.status == 0
    return res.fun


def count_atom_bonds(h, s, bottom=-60):
    """Count bonds atom by atom on a periodic lattice, above a deep level."""
    L, total = len(h), 0
    for x in range(L):
        for y in range(L):
            for level in range(bottom, h[x, y] + 1):
                total += 1                                   # atom underneath
                total += level - s[0, x, y] <= h[(x + 1) % L, y]
                total += level - s[1, x, y] <= h[x, (y + 1) % L]
    return int(total)


def neighbour_tables(s):
    L = s.shape[1]
    ids = np.arange(L * L).reshape(L, L)
    nb = np.stack([np.roll(ids, -1, 0), np.roll(ids, 1, 0),
                   np.roll(ids, -1, 1), np.roll(ids, 1, 1)]).reshape(4, -1)
    off = np.stack([s[0], -np.roll(s[0], 1, 0),
                    s[1], -np.roll(s[1], 1, 1)]).reshape(4, -1)
    return nb, off


def event_cost(h_flat, sites, nb, off, delta):
    """Change of the broken-bond count when heights at sites change by delta."""
    d = h_flat[sites] - h_flat[nb] - off
    return (np.abs(d + delta) - np.abs(d)).sum(axis=0)


# ---- 1. Offset energy against atom-by-atom bond counting --------------------
L = 6
s = make_cut(L, (1, 2), wandering_path(3, 1, 10), 1)
w = bond_weights(L, True)
for _ in range(6):
    h1, h2 = rng.integers(-3, 4, (2, L, L))
    from_atoms = (-(count_atom_bonds(h1, s) - count_atom_bonds(h2, s))
                  + 3 * int(h1.sum() - h2.sum()))
    assert 2 * from_atoms == broken(h1, s, w) - broken(h2, s, w)

# ---- 2. Moved cuts: random paths, Burgers numbers and heights ---------------
L, trials = 12, 0
for periodic in (True, False):
    w = bond_weights(L, periodic)
    start, dx = ((3, 5), 4) if periodic else ((5, 5), 6)
    for _ in range(300):
        b = int(rng.integers(1, 4))
        s_a = make_cut(L, start, "R" * dx, b)
        s_b = make_cut(L, start, wandering_path(dx, 0, 30), b)
        inside = plaquette_sum(s_b) if periodic else plaquette_sum(s_b)[:-1, :-1]
        expected = np.zeros_like(inside)
        expected[start] = b
        if periodic:
            expected[start[0] + dx, start[1]] = -b
        assert np.array_equal(inside, expected)
        n = find_shift(s_a, s_b, w)
        assert n is not None
        h = rng.integers(-5, 6, (L, L))
        assert broken(h, s_a, w) == broken(h + n, s_b, w)
        trials += 1

# ---- 3. Cuts that no height shift can compensate ----------------------------
w = bond_weights(L, True)
short_way = make_cut(L, (3, 5), "R" * 4, 1)
long_way = make_cut(L, (3, 5), "L" * 8, 1)
assert np.array_equal(plaquette_sum(short_way), plaquette_sum(long_way))
assert find_shift(short_way, long_way, w) is None
min_short, min_long = minimum_broken(short_way, w), minimum_broken(long_way, w)
assert abs(min_short - 4) < 1e-6 and abs(min_long - 8) < 1e-6

L8 = 8
w8 = bond_weights(L8, False)
central = make_cut(L8, (3, 3), "RRRR", 1)
moved_core = make_cut(L8, (4, 3), "RRR", 1)
assert find_shift(central, moved_core, w8) is None
min_central = minimum_broken(central, w8)
min_moved = minimum_broken(moved_core, w8)
min_double = minimum_broken(2 * central, w8)
min_wander = minimum_broken(make_cut(L8, (3, 3), wandering_path(4, 0, 20), 1), w8)
assert abs(min_central - L8 / 2) < 1e-6 and abs(min_double - L8) < 1e-6
assert abs(min_wander - min_central) < 1e-6 and abs(min_moved - 3) < 1e-6

# ---- 4. Small worked example: the cut is turned from right to up ------------
w4 = bond_weights(4, False)
right_cut = make_cut(4, (1, 1), "RR", 1)
up_cut = make_cut(4, (1, 1), "UU", 1)
h_right = np.zeros((4, 4), int)
h_right[2:, :2] = 1
n4 = find_shift(right_cut, up_cut, w4)
h_up = h_right + n4
count_right = broken(h_right, right_cut, w4)
count_up = broken(h_up, up_cut, w4)
count_unshifted = broken(h_right, up_cut, w4)
count_wrong = broken(h_right - n4, up_cut, w4)
assert count_right == count_up < count_unshifted < count_wrong

# ---- 5. Growth example: perovskite-like cell size, assumed phi and dmu -------
cell, T, phi, dmu = 0.39, 1000.0, 0.5, 0.1        # nm, K, eV, eV
shear_GPa, hop_barrier, hop_prefactor, layers_per_s = 120.0, 1.0, 1e13, 0.1
kT = k_B * T / q_e
L, separation, sweeps = 48, 24, 6000
w = bond_weights(L, True)
core = (11, 23)
straight = make_cut(L, core, "R" * separation, 1)
wander = make_cut(L, core, wandering_path(separation, 0, 200), 1)
n = find_shift(straight, wander, w)
assert n is not None and np.any(n != 0)
flat_offsets = np.zeros_like(straight)
short_pair = make_cut(L, (23, 23), "RR", 1)
zero = np.zeros((L, L), int)

# local event cost against full recomputation, across the wandering cut
nb, off = neighbour_tables(wander)
for _ in range(300):
    h = rng.integers(-3, 4, (L, L))
    site, delta = int(rng.integers(L * L)), int(rng.choice([-1, 1]))
    changed = h.copy()
    changed.flat[site] += delta
    local = event_cost(h.ravel(), np.array([site]), nb[:, [site]],
                       off[:, [site]], delta)[0]
    assert local == broken(changed, wander, w) - broken(h, wander, w)

# energy of a row on a straight step, and barriers of square islands
row_costs = set()
for length in range(1, separation + 1):
    h = zero.copy()
    h[12:12 + length, 23] = 1
    row_costs.add(broken(h, straight, w) - broken(zero, straight, w))
assert row_costs == {2}
critical_row = phi / dmu


def island_barrier(offsets):
    base, best = broken(zero, offsets, w), -np.inf
    for size in range(2, 12):
        h = zero.copy()
        x0 = 24 - (size - 2) // 2
        h[x0:x0 + size, 24 - size:24] = 1
        cost = phi / 2 * (broken(h, offsets, w) - base) - dmu * size**2
        best = max(best, cost)
    return best


barrier_flat, barrier_pair = island_barrier(flat_offsets), island_barrier(short_pair)
assert np.isclose(barrier_flat, phi**2 / dmu)
assert np.isclose(barrier_pair, phi**2 / dmu - 2 * phi)


def grow(offsets, h_start, seed, gain):
    """Metropolis growth on alternating sublattices; gain: eV per cell at a site."""
    r = np.random.default_rng(seed)
    nb, off = neighbour_tables(offsets)
    colour = np.add.outer(np.arange(L), np.arange(L)).ravel() % 2
    assert np.all(colour[nb] != colour)
    sub = []
    for c in (0, 1):
        sites = np.flatnonzero(colour == c)
        sub.append((sites, nb[:, sites], off[:, sites], gain.ravel()[sites]))
    h, record = h_start.ravel().copy(), []
    for t in range(1, sweeps + 1):
        for sites, near, o, g in sub:
            delta = 2 * r.integers(0, 2, len(sites)) - 1
            cost = phi / 2 * event_cost(h, sites, near, o, delta) - g * delta
            accept = np.log(1.0 - r.random(len(sites))) < -cost / kT
            h[sites] += delta * accept
        if t % (sweeps // 4) == 0:
            record.append((t, float((h - h_start.ravel()).mean())))
    return h.reshape(L, L), record


uniform = np.full((L, L), dmu)
h_a, record_a = grow(straight, zero, 1, uniform)
h_b, record_b = grow(wander, n, 1, uniform)
assert np.array_equal(h_b, h_a + n) and record_a == record_b
E_a = phi / 2 * broken(h_a, straight, w)
E_b = phi / 2 * broken(h_b, wander, w)
E_unshifted = phi / 2 * broken(h_a, wander, w)
assert E_a == E_b != E_unshifted
layers_seed2 = grow(straight, zero, 2, uniform)[1][-1][1]
layers_flat = grow(flat_offsets, zero, 1, uniform)[1][-1][1]
layers_short = grow(short_pair, zero, 1, uniform)[1][-1][1]
layers = record_a[-1][1]
assert min(layers, layers_seed2) > 1
assert abs(layers_flat) < 0.05 and abs(layers_short) < 0.05

# ---- 6. Size of neglected effects ------------------------------------------
# isotropic bulk screw field, nearest periodic images, no surface relaxation;
# shear energy density G b^2 |grad theta|^2 / (8 pi^2)
strain_unit = shear_GPa * 1e9 * (cell * 1e-9)**3 / q_e / (8 * np.pi**2)  # eV
strain_radius = cell * np.sqrt(strain_unit / dmu)
X, Y = np.meshgrid(np.arange(L), np.arange(L), indexing="ij")
grad = np.zeros((2, L, L))
for sign, cx in ((1, core[0] + 0.5), (-1, core[0] + separation + 0.5)):
    rx = (X - cx + L / 2) % L - L / 2
    ry = (Y - core[1] - 0.5 + L / 2) % L - L / 2
    r2 = np.maximum(rx**2 + ry**2, 1.0)       # linear elasticity cut off at one cell
    grad += sign * np.stack([-ry, rx]) / r2
strain = strain_unit * (grad**2).sum(axis=0)
strain_mid = strain[core[0] + separation // 2, core[1]]
layers_strain = grow(straight, zero, 1, dmu - strain)[1][-1][1]

kinks = np.arange(-200, 201)
step_free = phi / 2 - kT * np.log(np.exp(-np.abs(kinks) * phi / (2 * kT)).sum())
assert np.isclose(step_free, phi / 2 + kT * np.log(np.tanh(phi / (4 * kT))))
vacancy = np.exp(-3 * phi / kT)
hop_rate = hop_prefactor * np.exp(-hop_barrier / kT)
cross_time = L**2 / hop_rate                  # L^2/(4D) with D = hop_rate/4 in cells^2/s
density = 2 / (L * cell * 1e-7)**2

# ---- Output -----------------------------------------------------------------
print("4x4 free lattice, b = 1; rows from top to bottom")
print("heights with cut to the right | heights with cut upward")
for y in range(3, -1, -1):
    print("  ", *h_right[:, y], "  |  ", *h_up[:, y])
print("broken bonds, cut to the right:", count_right)
print("broken bonds, cut upward, heights shifted:", count_up)
print("broken bonds, cut upward, heights not shifted:", count_unshifted)
print("broken bonds, cut upward, shift of wrong sign:", count_wrong)
print("sum of height shifts n (cells):", int(n4.sum()))
print(f"constant change of -dmu*sum(h): {-dmu * n4.sum():.2f} eV")
print("random moved cuts tested, all energies equal:", trials)
print(f"8x8 free, central core, least broken bonds b=1: {min_central:.0f}")
print(f"8x8 free, central core, least broken bonds b=2: {min_double:.0f}")
print(f"8x8 free, core moved by one cell, b=1: {min_moved:.0f}")
print(f"12x12 periodic pair 4 apart, cut the short way: {min_short:.0f}")
print(f"12x12 periodic pair 4 apart, cut the long way: {min_long:.0f}")
print(f"growth: lattice {L} x {L} cells, side {L * cell:.2f} nm")
print(f"cell and step height {cell} nm, T = {T:.0f} K, kT = {kT:.4f} eV")
print(f"phi = {phi} eV, dmu = {dmu} eV, exp(dmu/kT) = {np.exp(dmu / kT):.2f}")
print(f"core separation {separation} cells = {separation * cell:.2f} nm")
print(f"break-even row: {critical_row:.1f} cells = {critical_row * cell:.2f} nm")
print(f"square-island barrier, flat face: {barrier_flat:.2f} eV")
print(f"square-island barrier, pair 2 cells apart: {barrier_pair:.2f} eV")
print("sites whose height is shifted by the wandering cut:", int((n != 0).sum()))
print("smallest and largest shift n:", int(n.min()), int(n.max()))
for t, m in record_a:
    print(f"sweep {t}: mean growth {m:.3f} layers = {m * cell:.3f} nm")
print(f"final surface energy, straight cut: {E_a:.2f} eV")
print(f"final surface energy, wandering cut: {E_b:.2f} eV")
print(f"same heights, wandering cut, no shift: {E_unshifted:.2f} eV")
print(f"second random seed, final growth: {layers_seed2:.3f} layers")
print(f"flat face, final growth: {layers_flat:.5f} layers")
print(f"pair 2 cells apart, final growth: {layers_short:.5f} layers")
print(f"rough shear modulus: {shear_GPa:.0f} GPa")
print(f"radius where core strain energy equals dmu: {strain_radius:.2f} nm")
print(f"bulk strain energy per cell midway between cores (nearest images): {strain_mid:.4f} eV")
print(f"final growth with strain energy included: {layers_strain:.3f} layers")
print(f"step energy {phi / 2:.3f} eV, step free energy {step_free:.4f} eV per cell")
print(f"break-even row with step free energy: {2 * step_free / dmu:.2f} cells")
print(f"bulk vacancy fraction exp(-3 phi/kT): {vacancy:.1e}")
print(f"rough hop barrier {hop_barrier} eV, prefactor {hop_prefactor:.0e} 1/s")
print(f"time to diffuse across the lattice: {cross_time:.1e} s")
print(f"time per layer at a rough {layers_per_s} layers/s: {1 / layers_per_s:.0f} s")
print(f"dislocation density of the model cell: {density:.1e} per cm2")
print("no test failed")
```

Output:

```
4x4 free lattice, b = 1; rows from top to bottom
heights with cut to the right | heights with cut upward
   0 0 0 0   |   0 0 1 1
   0 0 0 0   |   0 0 1 1
   0 0 1 1   |   0 0 1 1
   0 0 1 1   |   0 0 1 1
broken bonds, cut to the right: 2
broken bonds, cut upward, heights shifted: 2
broken bonds, cut upward, heights not shifted: 6
broken bonds, cut upward, shift of wrong sign: 10
sum of height shifts n (cells): 4
constant change of -dmu*sum(h): -0.40 eV
random moved cuts tested, all energies equal: 600
8x8 free, central core, least broken bonds b=1: 4
8x8 free, central core, least broken bonds b=2: 8
8x8 free, core moved by one cell, b=1: 3
12x12 periodic pair 4 apart, cut the short way: 4
12x12 periodic pair 4 apart, cut the long way: 8
growth: lattice 48 x 48 cells, side 18.72 nm
cell and step height 0.39 nm, T = 1000 K, kT = 0.0862 eV
phi = 0.5 eV, dmu = 0.1 eV, exp(dmu/kT) = 3.19
core separation 24 cells = 9.36 nm
break-even row: 5.0 cells = 1.95 nm
square-island barrier, flat face: 2.50 eV
square-island barrier, pair 2 cells apart: 1.50 eV
sites whose height is shifted by the wandering cut: 73
smallest and largest shift n: -2 1
sweep 1500: mean growth 2.039 layers = 0.795 nm
sweep 3000: mean growth 4.100 layers = 1.599 nm
sweep 4500: mean growth 6.307 layers = 2.460 nm
sweep 6000: mean growth 8.613 layers = 3.359 nm
final surface energy, straight cut: 26.50 eV
final surface energy, wandering cut: 26.50 eV
same heights, wandering cut, no shift: 61.00 eV
second random seed, final growth: 8.452 layers
flat face, final growth: 0.00000 layers
pair 2 cells apart, final growth: 0.00000 layers
rough shear modulus: 120 GPa
radius where core strain energy equals dmu: 0.93 nm
bulk strain energy per cell midway between cores (nearest images): 0.0156 eV
final growth with strain energy included: 5.897 layers
step energy 0.250 eV, step free energy 0.2405 eV per cell
break-even row with step free energy: 4.81 cells
bulk vacancy fraction exp(-3 phi/kT): 2.8e-08
rough hop barrier 1.0 eV, prefactor 1e+13 1/s
time to diffuse across the lattice: 2.5e-05 s
time per layer at a rough 0.1 layers/s: 10 s
dislocation density of the model cell: 5.7e+11 per cm2
no test failed
```
